# Round-off leakage between symmetry sectors in the Lanczos method: a numerical check

```python
# Result under test: Lanczos started in the odd sector of a reflection-symmetric
# chain acquires the even ground state through round-off if the matrix-vector
# product rounds mirror sites differently. A seed delta takes over after about
# ln(1/delta)/g steps, cosh(g) = distance of the foreign level from the centre
# of the odd band divided by half the band width.
# Symbols: hop = hopping energy, well = lowering of the central site,
# mu = even bound level, edge = lowest odd level, p_k = orthonormal polynomials
# of the odd start vector, K_m = sum of p_k(mu)^2 for k < m. Energies in eV.
import numpy as np
from scipy.linalg import eigh_tridiagonal

HALF = 600
SITES = 2 * HALF + 1
HOP = 1.0
CENTRE = 2.0
EPS64 = float(np.finfo(np.float64).eps)
EPS32 = float(np.finfo(np.float32).eps)


def onsite_energies(well):
    d = np.full(SITES, CENTRE)
    d[HALF] -= well
    return d


def odd_start(seed):
    r = np.random.default_rng(seed).standard_normal(HALF)
    v = np.concatenate((-r[::-1], [0.0], r))
    return v / np.sqrt(v @ v)


def apply_h(v, onsite, symmetric_order):
    left = np.zeros_like(v)
    right = np.zeros_like(v)
    left[1:] = -HOP * v[:-1]
    right[:-1] = -HOP * v[1:]
    if symmetric_order:
        return (left + right) + onsite * v
    return (left + onsite * v) + right


def lanczos(start, well, steps, symmetric_order=False, cure=None,
            dtype=np.float64):
    onsite = onsite_energies(well).astype(dtype)
    v = start.astype(dtype)
    previous = np.zeros_like(v)
    beta = dtype(0)
    basis, alphas, betas = [v], [], []
    for _ in range(steps):
        w = apply_h(v, onsite, symmetric_order) - beta * previous
        alpha = v @ w
        w = w - alpha * v
        if cure == "reorthogonalize":
            b = np.array(basis)
            for _repeat in range(2):
                w = w - (b @ w) @ b
        if cure == "project":
            w = (w - w[::-1]) / 2
        beta = np.sqrt(w @ w)
        previous, v = v, w / beta
        alphas.append(float(alpha))
        betas.append(float(beta))
        basis.append(v)
    return np.array(alphas), np.array(betas), np.array(basis)


def first_below(alphas, betas, level):
    # Smallest leading block with an eigenvalue below level (signs of pivots).
    pivot = alphas[0] - level
    if pivot < 0:
        return 1
    for k in range(1, len(alphas)):
        pivot = alphas[k] - level - betas[k - 1] ** 2 / pivot
        if pivot < 0:
            return k + 1
    return None


def lowest_ritz(alphas, betas, m):
    return eigh_tridiagonal(alphas[:m], betas[:m - 1], eigvals_only=True,
                            select="i", select_range=(0, 0))[0]


def chain_levels(well):
    # Bound state (even) and the lowest odd level, by diagonalization.
    e, x = eigh_tridiagonal(onsite_energies(well), np.full(SITES - 1, -HOP),
                            select="i", select_range=(0, 1))
    return e[0], e[1], x[:, 0]


# Levels and growth rate
WELL = 1.5
mu, edge, bound = chain_levels(WELL)
top = eigh_tridiagonal(np.full(HALF, CENTRE), np.full(HALF - 1, -HOP),
                       eigvals_only=True, select="i",
                       select_range=(HALF - 1, HALF - 1))[0]
odd_bottom = eigh_tridiagonal(np.full(HALF, CENTRE), np.full(HALF - 1, -HOP),
                              eigvals_only=True, select="i",
                              select_range=(0, 0))[0]
assert abs(edge - odd_bottom) < 1e-10
assert abs(mu - (CENTRE - np.sqrt(4 * HOP**2 + WELL**2))) < 1e-10
rate = np.arccosh((edge + top - 2 * mu) / (top - edge))
assert abs(rate - np.arcsinh(WELL / (2 * HOP))) < 1e-4
middle = (mu + edge) / 2
print(f"sites {SITES}, odd-sector dimension {HALF}")
print(f"hopping {HOP:.2f} eV, on-site {CENTRE:.2f} eV, well {WELL:.2f} eV")
print(f"even bound level mu = {mu:.6f} eV")
print(f"odd band from {edge:.6f} to {top:.6f} eV")
print(f"takeover threshold (midpoint) = {middle:.6f} eV")
print(f"rate g = {rate:.5f} per step, exp(g) = {np.exp(rate):.4f}")

# Symmetric rounding: no leakage at all; its coefficients give the polynomials
STEPS = 110
start = odd_start(1)
al0, be0, basis0 = lanczos(start, WELL, STEPS, symmetric_order=True)
clean_even = np.max(np.abs(basis0 + basis0[:, ::-1]))
assert clean_even == 0.0
assert lowest_ritz(al0, be0, STEPS) > edge - 1e-10
p = np.zeros(STEPS + 1)
p[0] = 1.0
p[1] = (mu - al0[0]) / be0[0]
for k in range(1, STEPS):
    p[k + 1] = ((mu - al0[k]) * p[k] - be0[k - 1] * p[k - 1]) / be0[k]
K = np.concatenate(([0.0], np.cumsum(p[:-1] ** 2)))
for m in range(1, STEPS + 1):
    assert K[m] >= np.cosh((m - 1) * rate) ** 2 * (1 - 1e-9)
K_arcsine = 1 + 2 * np.sum(np.cosh(np.arange(1, 60) * rate) ** 2)
assert abs(np.log(K[60] / K_arcsine)) < 3.0
print(f"symmetric order: largest even part = {clean_even:.1e}")
print(f"symmetric order: lowest Ritz at {STEPS} = "
      f"{lowest_ritz(al0, be0, STEPS):.6f} eV")
print(f"sqrt(K_60): actual {np.sqrt(K[60]):.3e}, "
      f"arcsine measure {np.sqrt(K_arcsine):.3e}")

# Two-sided bound tested with a deliberate seed
planted = 1e-6
weight = planted**2 / (1 - planted**2)
al1, be1, _ = lanczos(np.sqrt(1 - planted**2) * start + planted * bound,
                      WELL, 60)


def upper_gap(m, w):
    rho_gap = be0[m - 1] * abs(p[m] * p[m - 1]) / K[m]
    return rho_gap / (1 + w * K[m])


for m in range(2, 61):
    gap = lowest_ritz(al1, be1, m) - mu
    assert gap >= (edge - mu) / (1 + weight * K[m]) - 1e-9
    assert gap <= upper_gap(m, weight) + 1e-9
planted_step = first_below(al1, be1, middle)
print(f"planted seed {planted:.0e}: takeover at step {planted_step}, "
      f"ln(1/seed)/g = {np.log(1 / planted) / rate:.2f}")

# Round-off alone: even overlap, settled seed, takeover
al, be, basis = lanczos(start, WELL, STEPS)
# Mirror components nearly cancel, so their sum is formed without rounding.
overlap = ((basis + basis[:, ::-1]) / 2) @ bound
seed_ratio = overlap / p
delta = abs(seed_ratio[40])
assert abs(seed_ratio[25] / seed_ratio[40] - 1) < 0.01
growth = np.log(abs(overlap[50] / overlap[20])) / 30
assert abs(growth / rate - 1) < 0.10
takeover = first_below(al, be, middle)
earliest = next(m for m in range(1, STEPS) if delta**2 * K[m] >= 1)
latest = next(m for m in range(earliest, STEPS)
              if upper_gap(m, delta**2) <= (edge - mu) / 2)
assert takeover is not None and earliest <= takeover <= latest
assert abs(takeover - np.log(1 / delta) / rate) < 4
assert abs(lowest_ritz(al, be, STEPS) - mu) < 1e-10
print("round-off run, unsymmetric order of summation:")
for k in (10, 20, 30, 40, 50):
    print(f"  |even overlap| of vector {k} = {abs(overlap[k]):.3e}")
print(f"  measured growth {growth:.4f} per step")
print(f"  settled seed delta = {delta:.3e}, delta/eps = {delta / EPS64:.4f}")
print(f"  ln(1/eps)/g = {np.log(1 / EPS64) / rate:.2f} steps")
print(f"  ln(1/delta)/g = {np.log(1 / delta) / rate:.2f} steps")
print(f"  bracket from bounds: {earliest} to {latest}")
print(f"  observed takeover step = {takeover}")
for m in (takeover - 10, takeover - 1, takeover, takeover + 2,
          takeover + 5, STEPS):
    print(f"  lowest Ritz value at {m} = {lowest_ritz(al, be, m):.8f} eV")

# What cures it and what does not
alr, ber, basis_r = lanczos(start, WELL, STEPS, cure="reorthogonalize")
loss = np.max(np.abs(basis_r @ basis_r.T - np.eye(STEPS + 1)))
step_r = first_below(alr, ber, middle)
assert loss < 1e-12
assert step_r is not None and abs(step_r - takeover) <= 5
alp, bep, _ = lanczos(start, WELL, STEPS, cure="project")
assert first_below(alp, bep, middle) is None
assert lowest_ritz(alp, bep, STEPS) > edge - 1e-10
print(f"full reorthogonalization: takeover at {step_r}, "
      f"orthogonality error {loss:.1e}")
print(f"projection each step: lowest Ritz at {STEPS} = "
      f"{lowest_ritz(alp, bep, STEPS):.6f} eV")

# No well: even levels lie in or extremely near the odd band
_, _, basis_n = lanczos(start, 0.0, STEPS)
even_norm = np.linalg.norm((basis_n + basis_n[:, ::-1]) / 2, axis=1)
assert 0 < even_norm.max() < 1e-10
print(f"no well: largest even norm in {STEPS} steps = {even_norm.max():.2e}")

# Precision law for three rates, averaged over random odd starts
STARTS = 20
print(f"mean takeover steps over {STARTS} starts:")
for well in (0.75, 1.5, 3.0):
    level, odd_edge, _ = chain_levels(well)
    g = np.arcsinh(well / (2 * HOP))
    steps = int(1.6 * np.log(1 / EPS64) / g) + 5
    means = []
    for dtype in (np.float32, np.float64):
        found = []
        for seed in range(100, 100 + STARTS):
            a_run, b_run, _ = lanczos(odd_start(seed), well, steps,
                                      dtype=dtype)
            hit = first_below(a_run, b_run, (level + odd_edge) / 2)
            assert hit is not None
            found.append(hit)
        means.append(np.mean(found))
    shift = np.log(EPS32 / EPS64) / g
    simple = np.log(1 / EPS64) / g
    assert abs((means[1] - means[0]) / shift - 1) < 0.08
    assert 0.9 < means[1] / simple < 1.4
    print(f"  well {well:.2f} eV, g {g:.4f}: single {means[0]:.2f}, "
          f"double {means[1]:.2f}")
    print(f"    difference {means[1] - means[0]:.2f}, predicted {shift:.2f}; "
          f"ln(1/eps)/g {simple:.2f}")

print("verified")
```

It prints:

```
sites 1201, odd-sector dimension 600
hopping 1.00 eV, on-site 2.00 eV, well 1.50 eV
even bound level mu = -0.500000 eV
odd band from 0.000027 to 3.999973 eV
takeover threshold (midpoint) = -0.249986 eV
rate g = 0.69317 per step, exp(g) = 2.0000
symmetric order: largest even part = 0.0e+00
symmetric order: lowest Ritz at 110 = 0.000136 eV
sqrt(K_60): actual 5.552e+17, arcsine measure 4.713e+17
planted seed 1e-06: takeover at step 22, ln(1/seed)/g = 19.93
round-off run, unsymmetric order of summation:
  |even overlap| of vector 10 = 3.130e-16
  |even overlap| of vector 20 = 3.124e-13
  |even overlap| of vector 30 = 3.255e-10
  |even overlap| of vector 40 = 3.388e-07
  |even overlap| of vector 50 = 3.729e-04
  measured growth 0.6967 per step
  settled seed delta = 4.117e-19, delta/eps = 0.0019
  ln(1/eps)/g = 52.00 steps
  ln(1/delta)/g = 61.07 steps
  bracket from bounds: 63 to 64
  observed takeover step = 63
  lowest Ritz value at 53 = 0.00042962 eV
  lowest Ritz value at 62 = -0.02965196 eV
  lowest Ritz value at 63 = -0.26117366 eV
  lowest Ritz value at 65 = -0.47943415 eV
  lowest Ritz value at 68 = -0.49964719 eV
  lowest Ritz value at 110 = -0.50000000 eV
full reorthogonalization: takeover at 62, orthogonality error 8.9e-16
projection each step: lowest Ritz at 110 = 0.000136 eV
no well: largest even norm in 110 steps = 1.95e-14
mean takeover steps over 20 starts:
  well 0.75 eV, g 0.3667: single 58.35, double 113.40
    difference 55.05, predicted 54.81; ln(1/eps)/g 98.29
  well 1.50 eV, g 0.6931: single 34.40, double 63.30
    difference 28.90, predicted 29.00; ln(1/eps)/g 52.00
  well 3.00 eV, g 1.1948: single 22.60, double 39.55
    difference 16.95, predicted 16.82; ln(1/eps)/g 30.17
verified
```
